# Milne Layers and the Effective Thickness of a Gray Phonon Film: a program that tests the result

```python
"""
Result under test: a gray film of optical thickness tau = L/Lambda between
black contacts conducts like bulk material of thickness L_eff, where
    0 <= tau + 2*z0 - L_eff/Lambda <= 2*d(tau),
z0 = 0.7104... is the Milne extrapolation length in free paths and d(z) is
the decaying part of the half-space profile phi(z) = z + z0 - d(z).
Symbols: L thickness, Lambda free path, mu direction cosine, phi angular mean
of the intensity, J = integral of mu*intensity over mu from -1 to 1.
For unit contact difference L_eff/Lambda = (2/3)/J.
"""
import numpy as np
from scipy.special import expn
from scipy.integrate import quad
from scipy.linalg import toeplitz, lu_factor, lu_solve
from scipy.constants import k as k_B


def gauss(lower, upper, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return lower + (upper - lower) * (x + 1) / 2, w * (upper - lower) / 2


# Half-space solution from the factorized transport kernel.
angle, angle_w = gauss(0.0, np.pi / 2, 400)
series = angle**2/3 + angle**4/45 + 2*angle**6/945 + angle**8/4725
numerator = np.where(angle < 0.05, series, 1 - angle / np.tan(angle))
log_symbol = np.log(numerator / np.sin(angle)**2)
z0 = 1 - np.sum(angle_w * (log_symbol + np.log(3))
                / np.sin(angle)**2) / np.pi


def plus_factor(p):
    p = np.atleast_1d(p)[:, None]
    kernel = p / (p**2 * np.cos(angle)**2 + np.sin(angle)**2)
    return np.exp(kernel @ (angle_w * log_symbol) / np.pi)


# Decay lengths nu = tanh(t) of the layer, with positive weights.
t_node, t_w = gauss(0.0, 20.0, 400)
nu = np.tanh(t_node)
layer_w = (t_w * plus_factor(1 / nu) / (2 * np.sqrt(3) * (1 + nu))
           / np.cosh(t_node)**2
           / ((1 - nu * t_node)**2 + (np.pi * nu / 2)**2))


def layer(z):
    return float(np.sum(layer_w * np.exp(-z / nu)))


def milne_profile(z):
    return z + z0 - layer(z)


assert np.all(layer_w >= 0)
assert abs(milne_profile(0.0) - 1 / np.sqrt(3)) < 1e-6

# The profile must satisfy the half-space integral equation.
milne_residual = 0.0
for z in (0.1, 1.0, 3.0):
    total = 0.0
    for lo, hi in ((0.0, z), (z, z + 1), (z + 1, z + 40)):
        total += quad(lambda y: 0.5 * expn(1, abs(z - y)) * milne_profile(y),
                      lo, hi, epsabs=1e-10, epsrel=1e-9, limit=200)[0]
    milne_residual = max(milne_residual, abs(total - milne_profile(z)))
assert milne_residual < 1e-6


# Escaping intensity, obtained by integrating the profile along each ray.
def escaping(mu):
    return mu + z0 - np.sum(layer_w * nu / (nu + mu))


for mu in (0.2, 0.5, 1.0):
    closed = (1 + mu) / (np.sqrt(3) * plus_factor(1 / mu)[0])
    assert abs(escaping(mu) - closed) < 1e-6
mu_node, mu_w = gauss(0.0, 1.0, 80)
out = np.array([escaping(m) for m in mu_node])
escape_flux = np.sum(mu_w * mu_node * out)
mean_cosine = np.sum(mu_w * mu_node**2 * out) / escape_flux
assert abs(escape_flux - 2 / 3) < 1e-6
assert abs(mean_cosine - z0) < 1e-6
assert escaping(1.0) > escaping(0.5) > escaping(0.0)

# Half-range-flux closure, and its outflow put in the exact moment identity.
marshak = np.sum(mu_w * mu_node**2) / np.sum(mu_w * mu_node)
trial_out = marshak + mu_node
hand_estimate = (np.sum(mu_w * mu_node**2 * trial_out)
                 / np.sum(mu_w * mu_node * trial_out))
assert abs(hand_estimate - 17 / 24) < 1e-12


# Independent finite-film solution: Galerkin method with constant cells.
def cell_kernel(step, cells):
    e3 = expn(3, step * np.arange(cells + 1))
    second = e3[:-2] - 2 * e3[1:-1] + e3[2:]
    column = np.concatenate(([2 * (step - 0.5 + e3[1])], second)) / (2 * step)
    source = (e3[:-1] - e3[1:]) / (2 * step)
    return column, source, e3[-1]


def solve_film(depth, paths, shares, cells):
    """Paths in gray free paths; shares are heat-capacity fractions."""
    rates = shares / paths
    rates = rates / rates.sum()
    column, source, escape = (np.zeros(cells) for _ in range(3))
    through = 0.0
    for path, share, rate in zip(paths, shares, rates):
        step = depth / cells / path
        col, src, direct = cell_kernel(step, cells)
        column += rate * col
        source += rate * src
        escape += share * 2 * step * src
        through += share * direct
    phi = np.linalg.solve(np.eye(cells) - toeplitz(column), source)
    flux_left = 0.5 * shares.sum() - escape @ phi
    flux_right = through + escape[::-1] @ phi
    assert abs(flux_left / flux_right - 1) < 1e-5
    return (2 / 3) / flux_left, phi


one = np.array([1.0])


def gray_length(depth):
    coarse = solve_film(depth, one, one, 500)[0]
    fine = solve_film(depth, one, one, 1000)[0]
    return (4 * fine - coarse) / 3      # leading error is quadratic in step


rows = []
for depth in (0.001, 0.5, 1.0, 2.0, 4.0, 8.0):
    added = gray_length(depth) - depth
    deficit = 2 * z0 - added
    bound = 2 * layer(depth)
    assert -3e-5 < deficit < bound + 3e-5
    assert layer(depth) <= layer(0.0) * np.exp(-depth) + 1e-12
    rows.append((depth, added, deficit, bound))
assert abs(rows[0][1] - 4 / 3) < 1e-3
assert abs(rows[-1][1] - 2 * z0) < 1e-4
assert abs(rows[-1][1] - 4 / 3) > 0.08


# Diffusely reflecting contacts, solved by repeated reflection.
def reflecting_length(depth, transmission, cells=500):
    step = depth / cells
    column, source, direct = cell_kernel(step, cells)
    factors = lu_factor(np.eye(cells) - toeplitz(column))
    left, right = 1.0, 0.0
    for _ in range(400):
        phi = lu_solve(factors, left * source + right * source[::-1])
        out_left = 2 * step * source @ phi + right * direct
        out_right = 2 * step * source[::-1] @ phi + left * direct
        flux = 0.5 * left - out_left
        left = transmission + (1 - transmission) * 2 * out_left
        right = (1 - transmission) * 2 * out_right
    return (2 / 3) / flux


# GaAs film: rough typical inputs near room temperature.
temperature = 300.0
conductivity = 45.0          # W/(m K)
lattice_constant = 0.565e-9  # m
speed = 2000.0               # m/s, rough mean acoustic group speed
thickness = 400e-9           # m
contact_difference = 5.0     # K
acoustic_debye = 270.0       # K
conductivity_power = 1.2     # conductivity falls as T**(-power)
transmission = 0.9           # trial value for an imperfect contact

heat_capacity = 3 * k_B * 4 / lattice_constant**3
free_path = 3 * conductivity / (heat_capacity * speed)
tau = thickness / free_path
effective = thickness + 2 * z0 * free_path
k_film = conductivity * thickness / effective
k_four_thirds = conductivity / (1 + 4 / (3 * tau))
k_direct = conductivity * tau / gray_length(tau)
assert abs(k_direct / k_film - 1) < 5e-4
heat_flux = conductivity * contact_difference / effective

black_length, film_phi = solve_film(tau, one, one, 1000)
e2 = expn(2, tau * np.arange(1001) / 1000)
wall_jump = 0.5 - 0.5 * np.sum(film_phi * (e2[:-1] - e2[1:]))
jump_formula = 1 / (np.sqrt(3) * (tau + 2 * z0))
assert abs(wall_jump - jump_formula) < 2e-4

# Neglected effects for the same film.
black_500 = solve_film(tau, one, one, 500)[0]
for trial in (0.6, transmission):
    predicted = black_500 + (8 / 3) * (1 - trial) / trial
    assert abs(reflecting_length(tau, trial) - predicted) < 1e-5
reflect_added = (8 / 3) * (1 - transmission) / transmission
k_reflect = conductivity * tau / reflecting_length(tau, transmission)
threshold = 1 / (1 + 3 * (2 * z0 - 4 / 3) / 8)


def spectral_length(bands):
    x = (np.arange(bands) + 0.5) / bands
    paths = 1 / (3 * x**2)
    shares = 3 * x**2 / bands
    assert abs(np.sum(paths * shares) - 1) < 1e-12
    return solve_film(tau, paths, shares, 400)[0]


spectral = spectral_length(40)
assert abs(spectral / spectral_length(20) - 1) < 0.01
assert spectral > black_length
k_spectral = conductivity * tau / spectral
long_path_share = np.sqrt(1 / (3 * tau))

y_debye = acoustic_debye / temperature
debye_ratio = 3 / y_debye**3 * quad(
    lambda y: y**4 * np.exp(y) / np.expm1(y)**2 if y > 0 else 0.0,
    0, y_debye)[0]
k_quantum = conductivity / (1 + 2 * z0 / (tau * debye_ratio))
k_variation = conductivity_power * contact_difference / temperature
hot = 350.0
k_hot_bulk = conductivity * (temperature / hot)**conductivity_power
path_hot = free_path * k_hot_bulk / conductivity
k_hot = k_hot_bulk / (1 + 2 * z0 * path_hot / thickness)

print(f"Milne length z0: {z0:.6f} free paths")
print(f"Two layers, 2*z0: {2*z0:.6f} free paths")
print(f"Half-range closure, each side: {marshak:.6f} free paths")
print(f"Hand estimate, each side: {hand_estimate:.6f} free paths")
print(f"Flux-weighted escape cosine: {mean_cosine:.6f}")
print(f"Escaping intensity, normal/grazing: {escaping(1.)/escaping(0.):.3f}")
print(f"Half-space wall value phi(0): {milne_profile(0.):.6f}")
print(f"Layer d(0), d(1): {layer(0.):.5f}, {layer(1.):.5f} free paths")
print(f"Largest Milne-equation residual: {milne_residual:.1e}")
print("Film: L/Lambda, added length, 2*z0-added, bound (free paths)")
for row in rows:
    print(f"  {row[0]:.3f}  {row[1]:.5f}  {row[2]:.5f}  {row[3]:.5f}")
print("GaAs example, rough typical inputs")
print(f"Temperature: {temperature:.0f} K")
print(f"Bulk conductivity: {conductivity:.1f} W/(m K)")
print(f"Lattice constant: {lattice_constant*1e9:.3f} nm")
print(f"Mean phonon speed: {speed:.0f} m/s")
print(f"Film thickness: {thickness*1e9:.0f} nm")
print(f"Contact difference: {contact_difference:.1f} K")
print(f"Acoustic heat capacity: {heat_capacity/1e6:.3f} MJ/(m3 K)")
print(f"Gray free path: {free_path*1e9:.1f} nm")
print(f"Optical thickness: {tau:.3f}")
print(f"Added thickness: {2*z0*free_path*1e9:.1f} nm")
print(f"Added thickness with 4/3: {4/3*free_path*1e9:.1f} nm")
print(f"Effective thickness: {effective*1e9:.1f} nm")
print(f"Film conductivity, 2*z0: {k_film:.2f} W/(m K)")
print(f"Film conductivity, 4/3: {k_four_thirds:.2f} W/(m K)")
print(f"Film conductivity, direct: {k_direct:.2f} W/(m K)")
print(f"Excess of the 4/3 result: {100*(k_four_thirds/k_film-1):.2f} %")
print(f"Heat flux: {heat_flux/1e7:.2f} kW/cm2")
print(f"Temperature jump at each wall: {wall_jump*contact_difference:.3f} K")
print("Effects left out, sized for this film")
print(f"Spectral paths, film conductivity: {k_spectral:.2f} W/(m K)")
print(f"Spectral added length: {spectral-tau:.3f} gray free paths")
print(f"Bulk heat share with path > L: {100*long_path_share:.1f} %")
print(f"Trial contact transmission: {transmission:.2f}")
print(f"Added by reflection, both sides: {reflect_added:.3f} free paths")
print(f"Film conductivity with reflection: {k_reflect:.2f} W/(m K)")
print(f"Transmission where reflection adds 2*z0-4/3: {threshold:.3f}")
print(f"Acoustic Debye temperature: {acoustic_debye:.0f} K")
print(f"Quantum/classical heat capacity: {debye_ratio:.3f}")
print(f"Film conductivity, quantum capacity: {k_quantum:.2f} W/(m K)")
print(f"Conductivity exponent in 1/T: {conductivity_power:.1f}")
print(f"Bulk conductivity change across film: {100*k_variation:.1f} %")
print(f"Film conductivity at {hot:.0f} K: {k_hot:.2f} W/(m K)")
print("success")
```

It prints:

```
Milne length z0: 0.710446 free paths
Two layers, 2*z0: 1.420892 free paths
Half-range closure, each side: 0.666667 free paths
Hand estimate, each side: 0.708333 free paths
Flux-weighted escape cosine: 0.710446
Escaping intensity, normal/grazing: 2.908
Half-space wall value phi(0): 0.577350
Layer d(0), d(1): 0.13310, 0.01191 free paths
Largest Milne-equation residual: 3.3e-11
Film: L/Lambda, added length, 2*z0-added, bound (free paths)
  0.001  1.33366  0.08723  0.26272
  0.500  1.39348  0.02741  0.06031
  1.000  1.40932  0.01157  0.02381
  2.000  1.41828  0.00261  0.00506
  4.000  1.42070  0.00019  0.00035
  8.000  1.42089  0.00000  0.00000
GaAs example, rough typical inputs
Temperature: 300 K
Bulk conductivity: 45.0 W/(m K)
Lattice constant: 0.565 nm
Mean phonon speed: 2000 m/s
Film thickness: 400 nm
Contact difference: 5.0 K
Acoustic heat capacity: 0.919 MJ/(m3 K)
Gray free path: 73.5 nm
Optical thickness: 5.443
Added thickness: 104.4 nm
Added thickness with 4/3: 98.0 nm
Effective thickness: 504.4 nm
Film conductivity, 2*z0: 35.69 W/(m K)
Film conductivity, 4/3: 36.15 W/(m K)
Film conductivity, direct: 35.69 W/(m K)
Excess of the 4/3 result: 1.29 %
Heat flux: 44.61 kW/cm2
Temperature jump at each wall: 0.421 K
Effects left out, sized for this film
Spectral paths, film conductivity: 28.48 W/(m K)
Spectral added length: 3.158 gray free paths
Bulk heat share with path > L: 24.7 %
Trial contact transmission: 0.90
Added by reflection, both sides: 0.296 free paths
Film conductivity with reflection: 34.21 W/(m K)
Transmission where reflection adds 2*z0-4/3: 0.968
Acoustic Debye temperature: 270 K
Quantum/classical heat capacity: 0.961
Film conductivity, quantum capacity: 35.39 W/(m K)
Conductivity exponent in 1/T: 1.2
Bulk conductivity change across film: 2.0 %
Film conductivity at 350 K: 30.73 W/(m K)
success
```
